# Solvent-fixed and volume-fixed diffusivities

A diffusion flux has a meaning once the velocity against which it is measured has been named. This page relates the diffusivities for two choices of that velocity: the velocity of the solvent and the volume-average velocity. The general result is

$$D_{ij}^{(V)}=D_{ij}^{(0)}-c_i\sum_{k=1}^{n}V_kD_{kj}^{(0)},\qquad i,j=1,\dots,n,$$

and for a binary liquid it reduces to $D^{(0)}=D^{(V)}/(c_0V_0)$.

## Premises and conventions

1. The system is an isotropic, single-phase liquid in local equilibrium, with uniform temperature $T$ and pressure $p$, no external forces and no reactions.
2. Component 0 is the solvent, and components $1,\dots,n$ are the solutes. The molar concentrations are $c_k>0$, in moles per volume of liquid. The partial molar volumes are $V_k$, with $V_0\neq0$.
3. Component $k$ moves with mean velocity $\mathbf v_k$ in the laboratory. Its flux relative to a reference velocity $\mathbf u$ is $c_k(\mathbf v_k-\mathbf u)$.
4. In the solvent frame the solute fluxes obey the linear law of irreversible thermodynamics, with coefficients $L_{ij}$ that depend on the local state:

$$\mathbf J_i^{(0)}=-\sum_{j=1}^{n}L_{ij}\nabla\mu_j .$$

The superscript $(0)$ marks the solvent frame and $(V)$ the volume frame. A symbol $V_k$ with a subscript is a partial molar volume. Sums start at 1 when they run over solutes and at 0 when they include the solvent.

The gradient $\nabla\mu_0$ is absent from the linear law because the Gibbs–Duhem relation at uniform $T$ and $p$, $\sum_{k=0}^{n}c_k\nabla\mu_k=0$, expresses it through the other $n$ gradients.

## Step 1: the concentrations are linked

At fixed $T$ and $p$ the volume $\mathcal V$ of a sample is a homogeneous function of degree one in the amounts $N_k$. Euler's theorem gives $\mathcal V=\sum_{k=0}^{n}N_kV_k$. Division by $\mathcal V$ yields

$$\sum_{k=0}^{n}c_kV_k=1. \tag{1}$$

The differential of Euler's form is $d\mathcal V=\sum_k V_k\,dN_k+\sum_k N_k\,dV_k$. The definition of the partial molar volumes gives $d\mathcal V=\sum_kV_k\,dN_k$ at fixed $T$ and $p$. Hence $\sum_kN_k\,dV_k=0$, and after division by $\mathcal V$, $\sum_kc_k\,dV_k=0$. Differentiating (1) and using this result leaves

$$\sum_{k=0}^{n}V_k\,dc_k=0. \tag{2}$$

Equation (2) does not require constant partial molar volumes: their changes cancel in the weighted sum.

Since $V_0\neq0$, (2) fixes $dc_0$ once $dc_1,\dots,dc_n$ are given. If these $n$ differentials vanish, so does $dc_0$, and the composition does not change. The $n$ solute concentrations therefore serve as local composition variables, and their gradients can be chosen independently.

## Step 2: Fick's law in the solvent frame

At uniform $T$ and $p$ each $\mu_k$ is a function of $c_1,\dots,c_n$. The chain rule gives $\nabla\mu_k=\sum_j(\partial\mu_k/\partial c_j)\nabla c_j$. Inserting this in the linear law,

$$\mathbf J_i^{(0)}=-\sum_{j=1}^{n}D_{ij}^{(0)}\nabla c_j,\qquad D_{ij}^{(0)}=\sum_{k=1}^{n}L_{ik}\frac{\partial\mu_k}{\partial c_j}. \tag{3}$$

By definition the solvent flux in this frame is zero, $\mathbf J_0^{(0)}=c_0(\mathbf v_0-\mathbf v_0)=0$.

## Step 3: the volume frame

The volume-average velocity is

$$\mathbf v^{V}=\sum_{k=0}^{n}c_kV_k\mathbf v_k ,$$

and the volume-fixed flux is $\mathbf J_i^{(V)}=c_i(\mathbf v_i-\mathbf v^{V})$. Multiplying by $V_i$, summing over all components and using (1),

$$\sum_{i=0}^{n}V_i\mathbf J_i^{(V)}=\mathbf v^{V}-\mathbf v^{V}\sum_{i=0}^{n}c_iV_i=0. \tag{4}$$

Thus there is no net volume flux relative to this frame.

## Step 4: conversion of the fluxes

Because of (1), $\mathbf v_0=\sum_{k=0}^{n}c_kV_k\mathbf v_0$. Subtracting this from $\mathbf v^V$ removes the solvent term:

$$\mathbf v^{V}-\mathbf v_0=\sum_{k=1}^{n}c_kV_k(\mathbf v_k-\mathbf v_0)=\sum_{k=1}^{n}V_k\mathbf J_k^{(0)}. \tag{5}$$

Now write $\mathbf v_i-\mathbf v^V=(\mathbf v_i-\mathbf v_0)-(\mathbf v^V-\mathbf v_0)$, multiply by $c_i$ and insert (5):

$$\mathbf J_i^{(V)}=\mathbf J_i^{(0)}-c_i\sum_{k=1}^{n}V_k\mathbf J_k^{(0)}. \tag{6}$$

## Step 5: conversion of the diffusivities

Define the volume-fixed diffusivities with the same $n$ gradients, $\mathbf J_i^{(V)}=-\sum_{j=1}^{n}D_{ij}^{(V)}\nabla c_j$. Inserting (3) in (6) gives

$$\mathbf J_i^{(V)}=-\sum_{j=1}^{n}\Big[D_{ij}^{(0)}-c_i\sum_{k=1}^{n}V_kD_{kj}^{(0)}\Big]\nabla c_j .$$

The gradients are independent by Step 1, so the coefficient of each $\nabla c_j$ must agree:

$$\boxed{D_{ij}^{(V)}=D_{ij}^{(0)}-c_i\sum_{k=1}^{n}V_kD_{kj}^{(0)}} \tag{7}$$

In matrix form $D^{(V)}=A\,D^{(0)}$, with $A_{ik}=\delta_{ik}-c_iV_k$. The frame change acts on the flux index $i$, while the gradient index $j$ is untouched.

## Step 6: the inverse relation

Multiply (6) by $V_i$ and sum over the solutes. With $1-\sum_{i=1}^{n}c_iV_i=c_0V_0$ from (1),

$$\sum_{i=1}^{n}V_i\mathbf J_i^{(V)}=c_0V_0\sum_{k=1}^{n}V_k\mathbf J_k^{(0)}.$$

Solving for the sum on the right and putting it back in (6),

$$\mathbf J_i^{(0)}=\mathbf J_i^{(V)}+\frac{c_i}{c_0V_0}\sum_{k=1}^{n}V_k\mathbf J_k^{(V)} .$$

Comparing coefficients as in Step 5,

$$D_{ij}^{(0)}=D_{ij}^{(V)}+\frac{c_i}{c_0V_0}\sum_{k=1}^{n}V_kD_{kj}^{(V)}. \tag{8}$$

The matrix determinant lemma gives $\det A=1-\sum_{k=1}^{n}c_kV_k=c_0V_0$, so

$$\det D^{(V)}=c_0V_0\,\det D^{(0)} .$$

## Step 7: the binary liquid

For $n=1$ write $D_{11}=D$. Equation (7) becomes $D^{(V)}=(1-c_1V_1)D^{(0)}$, and (1) turns the bracket into $c_0V_0$:

$$\boxed{D^{(0)}=\frac{D^{(V)}}{c_0V_0}} \tag{9}$$

The factor $c_0V_0$ is the volume fraction of the solvent, formed with partial molar volumes. If $V_1$ stays finite as $c_1\to0$, it tends to 1 and the ratio of the two diffusivities tends to 1.

**One coefficient for both components.** Equation (4) gives $\mathbf J_0^{(V)}=-(V_1/V_0)\mathbf J_1^{(V)}=(V_1/V_0)D^{(V)}\nabla c_1$. Equation (2) gives $V_1\nabla c_1=-V_0\nabla c_0$. Together,

$$\mathbf J_1^{(V)}=-D^{(V)}\nabla c_1,\qquad \mathbf J_0^{(V)}=-D^{(V)}\nabla c_0. \tag{10}$$

**Exchange of the solvent.** The volume frame treats both components alike, and by (10) its coefficient is unchanged when the labels are exchanged. If component 1 is called the solvent instead, the flux of component 0 relative to it has the coefficient $D^{(1)}=D^{(V)}/(c_1V_1)$. For $D^{(V)}\neq0$, adding reciprocals and using (1) gives

$$\frac1{D^{(0)}}+\frac1{D^{(1)}}=\frac{c_0V_0+c_1V_1}{D^{(V)}}=\frac1{D^{(V)}} . \tag{11}$$

A solvent-fixed diffusivity must therefore be quoted together with the choice of solvent.

## Step 8: link to the laboratory frame

Consider a straight tube along $z$, with all quantities depending on $z$ and time $t$ alone. One end is a fixed, impermeable wall. Take both partial molar volumes as constant. Conservation of each component reads $\partial c_k/\partial t=-\partial(c_kv_k)/\partial z$. Multiplying by $V_k$ and summing over both components,

$$0=\frac{\partial}{\partial t}\sum_{k=0}^{1}c_kV_k=-\frac{\partial v^V}{\partial z}.$$

Both component velocities vanish at the wall, so $v^V=0$ there and hence throughout the tube. Under these premises the laboratory flux $c_kv_k$ equals $J_k^{(V)}$, and each component satisfies

$$\frac{\partial c_k}{\partial t}=\frac{\partial}{\partial z}\Big(D^{(V)}\frac{\partial c_k}{\partial z}\Big),\qquad k=0,1.$$

The solvent itself moves. From (10) and (2), its laboratory velocity is

$$v_0=\frac{J_0^{(V)}}{c_0}=\frac{V_1D^{(V)}}{c_0V_0}\frac{\partial c_1}{\partial z}. \tag{12}$$

## Numerical illustration: a model Sn–Bi melt

Take tin as component 0 and bismuth as component 1, in the tube of Step 8. At the position considered, the mole fraction of bismuth is $x_1=$ 0.4 and its concentration gradient is $\partial c_1/\partial z=$ 10⁵ mol/m$^4$. The model uses these assumed parameters: $V_0=$ 17 cm$^3$/mol, $V_1=$ 21 cm$^3$/mol and $D^{(V)}=$ 2 × 10⁻⁹ m$^2$/s.

The molar volume is $V_m=(1-x_1)V_0+x_1V_1=$ 18.6 cm$^3$/mol. The concentrations follow from $c_0=(1-x_1)/V_m$ and $c_1=x_1/V_m$:

- $c_0=$ 3.23 × 10⁴ mol/m$^3$
- $c_1=$ 2.15 × 10⁴ mol/m$^3$

The tin volume fraction is $c_0V_0=$ 0.548. Equation (9) and its counterpart with bismuth as solvent then give

- $D^{(0)}=$ 3.65 × 10⁻⁹ m$^2$/s for bismuth relative to tin
- $D^{(1)}=$ 4.43 × 10⁻⁹ m$^2$/s for tin relative to bismuth

The fluxes and velocities along $z$ are:

| Quantity | Sn | Bi |
|---|---:|---:|
| Volume-fixed flux, mol/(m$^2$ s) | 2.47 × 10⁻⁴ | −2.00 × 10⁻⁴ |
| Laboratory velocity, nm/s | 7.66 | −9.30 |

Bismuth moves down its concentration gradient, and tin moves the opposite way. The bismuth flux relative to the moving tin is $c_1(v_1-v_0)=$ −3.65 × 10⁻⁴ mol/(m$^2$ s). Dividing its negative by the gradient returns 3.65 × 10⁻⁹ m$^2$/s, the value of $D^{(0)}$ found from (9). In this model melt, the same motion is thus described by a coefficient 1.82 times as large in the tin-fixed frame as in the volume-fixed frame.